\section*{Weibull Slope and Lifetime of the nth Breakdown for Independent Spots, part 2}

A gate dielectric of area $A$ is held at constant voltage and temperature from $t=0$. Breakdown paths form at many spots, which fail independently. A broken spot stays broken and is counted once, whatever its electrical severity. The problem is how long the area lasts if failure means the $n$th breakdown rather than the first, and how far the assumption of independence can be trusted.

The dimensionless accumulated hazard of the area is $\chi=(t/\eta)^\beta$, where $\eta$ is the 63\% time to first breakdown and $\beta$ is the first-breakdown Weibull slope. The $n$th breakdown anywhere in the area occurs at time $T_n$, with cumulative distribution $F_n(t)=\Pr(T_n\le t)$. If every spot has a negligible share of the hazard, the count of breakdowns is Poisson with mean $\chi$, and
\begin{equation}
 F_n=P(n,\chi)=\frac{1}{(n-1)!}\int_0^\chi x^{n-1}e^{-x}\,dx ,
 \label{eq:gamma}
\end{equation}
\begin{equation}
 F_n=P(n,\chi)=1-e^{-\chi}\sum_{k=0}^{n-1}\frac{\chi^k}{k!}
 \simeq\frac{\chi^n}{n!}\left[1-\frac{n\chi}{n+1}\right],
 \label{eq:recap}
\end{equation}
the last form being for $\chi\ll1$. For $N$ equal spots the relative error of the Poisson form at low percentiles is about $n(n-1)/(2N)$. On the $\chi$ clock the intervals between breakdowns are independent exponential variables of unit mean.

The local slope of a distribution $F$ is $d\ln[-\ln(1-F)]/d\ln t$, with natural logarithms. For $F_n$ it tends to $n\beta$, the enhanced slope, at low percentiles.

Let $F$ now be the permitted failed fraction and let $\chi_n$ solve $P(n,\chi_n)=F$. The lifetime to the $n$th breakdown is
\begin{equation}
 t_n=\eta\,\chi_n^{1/\beta},\qquad
 \frac{t_n}{t_1}=\left(\frac{\chi_n}{\chi_1}\right)^{1/\beta},
 \qquad \chi_1=-\ln(1-F).
 \label{eq:life}
\end{equation}
For small $F$, with $x=(n!F)^{1/n}$,
\begin{equation}
 \chi_n\simeq x\left(1+\frac{x}{n+1}\right),\qquad
 \frac{t_n}{t_1}\simeq
 \left[\frac{(n!F)^{1/n}}{F}\right]^{1/\beta}.
 \label{eq:gain}
\end{equation}
The second expression, the gain over first breakdown, keeps the leading term.

\subsection{Area scaling}

Let a test capacitor of area $A_0$ have 63\% first-breakdown time $\eta_0$ under the same conditions. Hazards of independent areas add, so an area $A$ of the same dielectric has
\begin{equation}
 \chi=\frac{A}{A_0}\left(\frac{t}{\eta_0}\right)^\beta,
 \qquad
 \eta=\eta_0\left(\frac{A_0}{A}\right)^{1/\beta}.
 \label{eq:area}
\end{equation}
Because $F_n$ depends on area and time through $\chi$ alone, the time at fixed $F$ scales as
\begin{equation}
 t_n\propto A^{-1/\beta}\quad\text{for every }n .
\end{equation}
The enhanced slope $n\beta$ must not be put into this law. The usual link between Weibull slope and area scaling assumes that the whole fails as soon as any part fails. A count of $n$ breakdowns over the whole area lacks that property, since the breakdowns may lie in different parts.

The property returns if the circuit consists of $M$ equal blocks and fails when some single block has collected $n$ breakdowns. Each block has hazard $\chi/M$, and the blocks are independent:
\begin{equation}
 F=1-\left[1-P\left(n,\frac{\chi}{M}\right)\right]^M
 \simeq M\frac{(\chi/M)^n}{n!}
 =\frac{\chi^n}{n!\,M^{n-1}} .
 \label{eq:blocks}
\end{equation}
The approximation requires $\chi/M\ll1$ and $F\ll1$. At fixed $F$ and fixed total area, $\chi$ grows by the factor $M^{(n-1)/n}$ relative to the criterion of $n$ breakdowns anywhere, and the life grows by $M^{(n-1)/(n\beta)}$. If instead more blocks of fixed size are added, $\chi/M$ depends on time alone, $F\propto M\,t^{n\beta}$, and the life falls as $M^{-1/(n\beta)}$. The enhanced slope governs area scaling in this second case.

\subsection{Worked example}

The parameters are rough round values in the regime of a thin HfO$_2$/SiO$_2$ gate stack with an equivalent oxide thickness of $1.2$~nm. A test capacitor of $100\ \mu\mathrm{m}^2$ has a 63\% life of $1000$~s at $2.0$~V. Life is assumed to vary as $V^{-p}$ with $p=40$, and $\beta=1.2$. The chip has a gate area of $0.10\ \mathrm{cm}^2$ and is used at $1.0$~V. Test and use are both at $125\,^\circ$C. The permitted failed fraction is $F=10^{-4}$, and a year has $365.25$ days.

The voltage acceleration factor is $2^{40}=1.10\times10^{12}$. The area ratio is $10^5$, which reduces life by $(10^5)^{1/1.2}=1.468\times10^4$. For the chip at use voltage,
\begin{equation}
 \eta=\frac{1000\ \mathrm{s}\times1.0995\times10^{12}}
 {1.4678\times10^{4}}=2374\ \text{years}.
\end{equation}
Numerical inversion of $P(n,\chi_n)=10^{-4}$ gives $\chi_1=1.00\times10^{-4}$, $\chi_2=0.01421$ and $\chi_3=0.08618$. Hence
\begin{align}
 t_1&=2374\,(1.00\times10^{-4})^{1/1.2}=1.10\ \text{years},\\
 t_2&=2374\,(0.01421)^{1/1.2}=68.5\ \text{years},\\
 t_3&=2374\,(0.08618)^{1/1.2}=308\ \text{years}.
\end{align}
The first two are $3.48\times10^7$~s and $2.16\times10^9$~s. The digits serve to make the arithmetic traceable; the input does not justify such precision. The gains over first breakdown are $62.2$ and $279$, against $62.0$ and $274$ from the leading form in Eq.~(\ref{eq:gain}). The approximation is poorer for $n=3$ because $\chi_3$ is larger.

At ten years $\chi=(10/2374)^{1.2}=1.41\times10^{-3}$. The failed fractions are
\begin{equation}
 F_1=1.41\times10^{-3},\quad
 F_2=9.94\times10^{-7},\quad
 F_3=4.68\times10^{-10}.
\end{equation}
The chip misses its target if the first breakdown counts as failure and meets it if the second does. If failure requires two breakdowns in the same one of ten equal blocks, with the total area unchanged, the life at $F=10^{-4}$ rises from $68.5$ to $178$ years, close to the factor $10^{1/2.4}$ given by Eq.~(\ref{eq:blocks}).

These are results of the independent-spot model. Whether they can serve as product lifetimes depends on the effects treated next and on the assumed extrapolation to use conditions.

\subsection{Finite spot number and variation between chips}

If each spot occupies about $1\ \mathrm{nm}^2$, the chip contains $10^{13}$ equal spots. The relative error of the Poisson form of $F_2$ at low percentiles is then $10^{-13}$, which is negligible.

A variation common to all spots of one chip matters more. Let the accumulated hazard of a chip be $g\chi$, where $g$ is a random factor that differs from chip to chip. Given $g$, the spots are still independent. Averaging over chips gives
\begin{equation}
 \overline F_n=\left\langle P(n,g\chi)\right\rangle
 \simeq\frac{\langle g^n\rangle}{n!}\chi^n
 \qquad(\chi\to0),
 \label{eq:mixed}
\end{equation}
provided $\langle g^n\rangle$ is finite. The inequality $P(n,y)\le y^n/n!$, which follows from $e^{-x}\le1$ in the gamma integral, justifies taking the limit inside the average. The limiting slope remains $n\beta$, but $F_n$ is multiplied by $\langle g^n\rangle$. If $\langle g\rangle\ge1$, as in the example below, this factor grows with $n$, since chips with large $g$ are favoured more strongly when several breakdowns are required.

To size this effect, suppose that the thickness $d$ varies between chips about $d_0=1.2$~nm with standard deviation $0.010$~nm. Assume further that voltage acts through $V/d$, so that $\eta\propto(V/d)^{-p}$, and hold $\beta$ fixed. Then $g=(d/d_0)^{-p\beta}$, and for small variations $\ln g$ has standard deviation
\begin{equation}
 \sigma=\frac{p\beta\,\delta d}{d_0}
 =\frac{40\times1.2\times0.010}{1.2}=0.40 .
\end{equation}
Taking $\ln g$ as Gaussian with zero mean, one has $\langle g^n\rangle=e^{n^2\sigma^2/2}$. Gauss--Hermite quadrature of the full average, at the values of $\chi_1$ and $\chi_2$ found above, raises $F_1$ by a factor of $1.08$ and $F_2$ by $1.37$. The second-breakdown life at $F=10^{-4}$ falls from $68.5$ to about $60$ years.

\subsection{Companion breakdowns}

Suppose now that each original breakdown immediately produces one companion with probability $q$, for instance through local damage. Let $\chi$ count the original events, so that the first-breakdown law is unchanged. Fewer than two breakdowns are present if there has been no original event, or one without a companion:
\begin{align}
 F_2^{(q)}&=1-e^{-\chi}\left[1+(1-q)\chi\right]\nonumber\\
 &=P(2,\chi)+q\chi e^{-\chi}
 \simeq\frac{\chi^2}{2}+q\chi .
 \label{eq:pair}
\end{align}
The last form holds for $\chi\ll1$ and has the local slope
\begin{equation}
 \beta_2^{(q)}\simeq2\beta\,\frac{\chi+q}{\chi+2q}.
\end{equation}
This approaches $2\beta$ only for $2q\ll\chi\ll1$, a window that requires very small $q$, and it approaches $\beta$ for $\chi\ll2q$. For any fixed $q>0$ the enhancement therefore disappears at sufficiently low percentiles. The reason is that a single rare event can now supply both breakdowns.

The two terms of $F_2^{(q)}$ are equal at $q=\chi/2$. At the value $\chi_2=0.01421$ of the example this is $q=0.0071$, so a companion probability of $0.7$\% roughly doubles the failed fraction. With $q=0.01$, solving Eq.~(\ref{eq:pair}) numerically for $F=10^{-4}$ reduces the life from $68.5$ to $39.6$ years. For $q=0.01$ the slope of the exact form of Eq.~(\ref{eq:pair}) never exceeds about $2.16$, reached near $\chi=0.18$, where the slope without companions is $2.28$. At $\chi=0.5$ the two are $2.07$ and $2.12$, and at $\chi=0.02$ they are $1.78$ and $2.38$. A slope measured to within a few percent at $\chi\gg2q$ therefore does not exclude a $q$ of this size, whose effect on the slope becomes large only at $\chi\lesssim2q$.

\subsection{Hardening of the first breakdown}

A first breakdown that the circuit tolerates may grow in conductance until it causes failure by itself. Let this hardening take an additional time $R$, exponentially distributed with mean $\tau$ and independent of the other spots. The chip fails at the earlier of $T_2$ and $T_1+R$.

It survives to $t$ in two ways. Either there has been no breakdown, with probability $e^{-\chi}$, or there has been one that has not hardened. A first breakdown in $d\chi'$ followed by no second one up to $\chi$ has probability $e^{-\chi'}e^{-(\chi-\chi')}d\chi'=e^{-\chi}d\chi'$. With $t'=\eta\,\chi'^{1/\beta}$ the time of that breakdown,
\begin{align}
 F_{\mathrm{tot}}
 &=1-e^{-\chi}-e^{-\chi}\int_0^\chi e^{-(t-t')/\tau}\,d\chi'
 \nonumber\\
 &=P(2,\chi)+e^{-\chi}\int_0^\chi
 \left[1-e^{-(t-t')/\tau}\right]d\chi' .
 \label{eq:hard}
\end{align}
The second line adds and subtracts $\chi e^{-\chi}$ and uses $P(2,\chi)=1-e^{-\chi}(1+\chi)$.

For $t\ll\tau$ and $\chi\ll1$ the bracket is $(t-t')/\tau$ to leading order and $e^{-\chi}$ may be replaced by one. Put $v=\chi'/\chi$, so that $t'=t\,v^{1/\beta}$:
\begin{equation}
 F_{\mathrm{tot}}\simeq\frac{\chi^2}{2}
 +\frac{\chi t}{\tau}\int_0^1\left(1-v^{1/\beta}\right)dv
 =\frac{\chi^2}{2}+\frac{\chi t}{(1+\beta)\tau}.
 \label{eq:hardlow}
\end{equation}
The integral is $1-\beta/(1+\beta)=1/(1+\beta)$. The terms vary as $t^{2\beta}$ and $t^{\beta+1}$, and the smaller power dominates as $t\to0$. The limiting slope is therefore the smaller of $2\beta$ and $\beta+1$. For $\beta=1.2$ it is $2.2$ instead of $2.4$. This small change in slope can accompany a large change in failed fraction.

Take $\tau=100$ years as an assumed value. At ten years the hardening term in Eq.~(\ref{eq:hardlow}) is
\begin{equation}
 \frac{1.41\times10^{-3}\times10}{2.2\times100}
 =6.4\times10^{-5},
\end{equation}
compared with $F_2=9.9\times10^{-7}$. Numerical integration of Eq.~(\ref{eq:hard}) gives a total of $6.3\times10^{-5}$. It lies slightly below the leading estimate because $1-e^{-y}<y$ for $y>0$. Solving $F_{\mathrm{tot}}=10^{-4}$ gives a life of $12.4$ years, instead of $68.5$ without hardening. Most of the apparent gain is lost, although the life is still longer than the $1.10$ years to first breakdown.

For the hardening term alone to reach $10^{-4}$ at $t_2=68.5$ years, Eq.~(\ref{eq:hardlow}) requires
\begin{equation}
 \tau=\frac{\chi_2t_2}{(1+\beta)F}
 =\frac{0.01421\times68.5}{2.2\times10^{-4}}
 \approx4.4\times10^3\ \text{years}.
\end{equation}
With an exponential residual life, the second-breakdown life can be used unchanged only if $\tau$ is well above this value. It is not enough for $\tau$ to exceed the intended life.

\subsection{Extrapolation and comparison with real stacks}

Equations~(\ref{eq:life}) and~(\ref{eq:area}) combine to
\begin{equation}
 t_n=\eta_{\mathrm{test}}
 \left(\frac{V_{\mathrm{test}}}{V_{\mathrm{use}}}\right)^p
 \left(\chi_n\frac{A_0}{A}\right)^{1/\beta},
 \label{eq:master}
\end{equation}
where $\eta_{\mathrm{test}}$ is the 63\% life of the test capacitor at the test voltage. With all other inputs fixed, lowering $\beta$ from $1.2$ to $1.1$ reduces $t_1$ from $1.10$ to $0.23$ years and $t_2$ from $68.5$ to $20.8$ years. The second life is less sensitive because $\chi_2A_0/A$ is closer to one than $\chi_1A_0/A$. Lowering $p$ by one halves every $t_n$, since the voltage ratio is two. For an assumed activation energy $E_a=0.70$~eV, use at a temperature $10$~K higher divides every $t_n$ by
\begin{equation}
 \exp\left[\frac{E_a}{k_{\mathrm B}}
 \left(\frac1T-\frac1{T+10\ \mathrm K}\right)\right]=1.65,
 \qquad T=398.15\ \mathrm K,
\end{equation}
where $k_{\mathrm B}$ is Boltzmann's constant.

A shape parameter near one and a steep voltage dependence are reasonable rough choices for a thin HfO$_2$/SiO$_2$ stack. The remaining inputs are illustrative. Dividing the applied voltage by the equivalent thickness gives $8.3$~MV/cm in use and $16.7$~MV/cm in test. These are nominal SiO$_2$-equivalent fields that ignore the flat-band voltage and the potential drop in the semiconductor, and the test value is very high. The acceleration factor of $10^{12}$ is likewise far beyond what a direct test could verify, so the assumed power law carries much of the result. A real stack has two layers, whose degradation need not follow one Weibull law; that effect is not sized here. Of chip-to-chip variation, companion breakdowns and hardening, the last has the largest effect for the chosen values: with $\tau=100$ years it shortens the life from $68.5$ to $12.4$ years. A design that tolerates one breakdown therefore needs, besides $\beta$ and $\eta$, an upper bound on the probability of early hardening at use conditions and an upper bound on $q$ that is small compared with $\chi_2/2$ at the target percentile. A lower bound on the mean residual life $\tau$ supplies the first of these for the exponential distribution assumed here, but not without some knowledge of the shape of the distribution. A distribution with more early hardening can give many more failures at the same mean.

Numbers in the example were calculated in double precision.
